# Why the Δχ² = 1 ellipse is not a 68 percent joint region: a program that tests the result

```python
"""Joint confidence regions for two Gaussian film parameters.

Result under test: for a linear model with known Gaussian noise, the region
chi2 <= chi2_min + c covers the true PAIR with probability 1 - exp(-c/2):
39.3 % for c = 1, while 68.27 % needs c = 2.30.
Example: thickness d (nm) and index n (at 633 nm) of a BaTiO3 film on MgO,
from normal-incidence reflectance R at several wavelengths.
A: sensitivities divided by the noise; C: covariance of (d, n);
rho: correlation; lam: noncentrality caused by a systematic error.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import erf
from scipy.stats import ncx2, norm

rng = np.random.default_rng(12345)
WL = np.arange(450.0, 901.0, 25.0)          # nm
D0, N0, NOISE = 150.0, 2.35, 0.002
FILM_DISP, SUB_INDEX, SUB_DISP = 0.04, 1.735, 0.005   # um^2, 1, um^2


def fresnel(a, b):
    return (a - b) / (a + b)


def indices(n, wl, film_disp, sub_index, k):
    x = 1e6 / wl**2 - 1e6 / 633.0**2         # 1/um^2
    return n + film_disp * x + 1j * k, sub_index + SUB_DISP * x


def reflectance(d, n, wl=WL, film_disp=FILM_DISP, sub_index=SUB_INDEX,
                k=0.0, rough=0.0):
    """Air / optional half-filled rough layer / film / substrate."""
    nf, ns = indices(n, wl, film_disp, sub_index, k)
    back = fresnel(nf, ns) * np.exp(4j * np.pi * nf * (d - rough / 2) / wl)
    if rough > 0:
        e = nf**2                            # Bruggeman mixture, 50 % air
        nl = np.sqrt((e + 1 + np.sqrt((e + 1)**2 + 32 * e)) / 8)
        r = fresnel(nl, nf)
        back = (r + back) / (1 + r * back)
        back = back * np.exp(4j * np.pi * nl * rough / wl)
        top = fresnel(1.0, nl)
    else:
        top = fresnel(1.0, nf)
    return np.abs((top + back) / (1 + top * back))**2


def jacobian(d, n):
    hd, hn = 1e-3, 1e-5
    jd = (reflectance(d + hd, n) - reflectance(d - hd, n)) / (2 * hd)
    jn = (reflectance(d, n + hn) - reflectance(d, n - hn)) / (2 * hn)
    return np.stack([jd, jn], axis=-1)


# Reflectance against the characteristic matrix of the film
R0 = reflectance(D0, N0)
nf_all, ns_all = indices(N0, WL, FILM_DISP, SUB_INDEX, 0.0)
for wl, nf, ns, r_airy in zip(WL, nf_all, ns_all, R0):
    b = 2 * np.pi * nf * D0 / wl
    m = np.array([[np.cos(b), -1j * np.sin(b) / nf],
                  [-1j * nf * np.sin(b), np.cos(b)]])
    e_field, h_field = m @ np.array([1.0, ns])
    r_matrix = abs((e_field - h_field) / (e_field + h_field))**2
    assert abs(r_matrix - r_airy) < 1e-12

# Linear model around the true film
A = jacobian(D0, N0) / NOISE
C = np.linalg.inv(A.T @ A)
sd, sn = np.sqrt(np.diag(C))
rho = C[0, 1] / (sd * sn)
s = np.sqrt(1 - rho**2)
dof = len(WL) - 2
p68 = erf(1 / np.sqrt(2))
c68 = -2 * np.log(1 - p68)


def joint(c):
    return 1 - np.exp(-c / 2)


# Content of the ellipse: direct sum of the density over a fine grid
grid_content = {}
for c in (1.0, c68):
    m = 2000
    x = (np.arange(m) + 0.5) / m * 2 * np.sqrt(c) - np.sqrt(c)
    u, v = np.meshgrid(x * sd, x * sn, indexing="ij")
    P = np.linalg.inv(C)
    q = P[0, 0] * u**2 + 2 * P[0, 1] * u * v + P[1, 1] * v**2
    density = np.exp(-q / 2) / (2 * np.pi * np.sqrt(np.linalg.det(C)))
    cell = (x[1] - x[0])**2 * sd * sn
    grid_content[c] = np.sum(density[q <= c]) * cell
    assert abs(grid_content[c] - joint(c)) < 5e-4   # ragged grid edge

# Contour traced with chi-square itself: area and projections
angle = np.linspace(0, 2 * np.pi, 40001)
ray = np.stack([sd * np.cos(angle), sn * np.sin(angle)])
areas = {}
for c in (1.0, c68):
    pts = ray * np.sqrt(c / np.sum((A @ ray)**2, axis=0))
    areas[c] = 0.5 * abs(np.sum(pts[0, :-1] * pts[1, 1:]
                                - pts[0, 1:] * pts[1, :-1]))
    assert abs(areas[c] / (np.pi * c * sd * sn * s) - 1) < 1e-5
    assert abs(pts[0].max() / (np.sqrt(c) * sd) - 1) < 1e-5
    assert abs(pts[1].max() / (np.sqrt(c) * sn) - 1) < 1e-5

# Repeated experiments, linear model, truth at the origin
M = 200000
z = rng.standard_normal((M, len(WL)))
pinv = np.linalg.pinv(A)


def fit(readings):
    est = readings @ pinv.T
    chi_min = np.sum((readings - est @ A.T)**2, axis=1)
    return est, chi_min, np.sum(readings**2, axis=1) - chi_min


def check_fraction(inside, p):
    f = np.mean(inside)
    assert abs(f - p) < 5 * np.sqrt(p * (1 - p) / len(inside)), (f, p)
    return f


est, chi_min, delta = fit(z)
mc1 = check_fraction(delta <= 1, joint(1))
mc68 = check_fraction(delta <= c68, p68)
in_d, in_n = np.abs(est[:, 0]) <= sd, np.abs(est[:, 1]) <= sn
mc_d = check_fraction(in_d, p68)
check_fraction(in_n, p68)
box = quad(lambda t: norm.pdf(t) * (norm.cdf((1 - rho * t) / s)
                                    - norm.cdf((-1 - rho * t) / s)), -1, 1)[0]
mc_box = check_fraction(in_d & in_n, box)
slice_cov = erf(s / np.sqrt(2))
check_fraction(np.abs(est[:, 0]) <= s * sd, slice_cov)
wide_cov = erf(np.sqrt(c68 / 2))
check_fraction(np.abs(est[:, 0]) <= np.sqrt(c68) * sd, wide_cov)

# One parameter displaced: refitted partner and frozen partner
y = z[0] - A[:, 0] * (est[0, 0] + sd)
partner = np.linalg.lstsq(A[:, 1:], y, rcond=None)[0]
profile_rise = np.sum((y - A[:, 1:] @ partner)**2) - chi_min[0]
frozen = z[0] - A @ (est[0] + np.array([s * sd, 0.0]))
frozen_rise = np.sum(frozen**2) - chi_min[0]
assert abs(profile_rise - 1) < 1e-8 and abs(frozen_rise - 1) < 1e-8

# Noise size estimated from the residuals
est_noise_cov = 1 - (1 + c68 / dof)**(-dof / 2)
c_est = dof * ((1 - p68)**(-2 / dof) - 1)
scaled = delta / (chi_min / dof)
check_fraction(scaled <= c68, est_noise_cov)
check_fraction(scaled <= c_est, p68)

# Complete nonlinear refits
K = 20000
data = R0 + NOISE * z[:K]
par = np.tile([D0, N0], (K, 1))
scale = np.array([sd, sn])
for _ in range(8):
    d, n = par[:, :1], par[:, 1:]
    J = jacobian(d, n) * scale / NOISE
    res = (data - reflectance(d, n)) / NOISE
    Jt = np.swapaxes(J, 1, 2)
    step = np.linalg.solve(Jt @ J, Jt @ res[:, :, None])[:, :, 0]
    par = par + step * scale
assert np.max(np.abs(step)) < 1e-4
chi_nl = np.sum(((data - reflectance(par[:, :1], par[:, 1:])) / NOISE)**2,
                axis=1)
delta_nl = np.sum(z[:K]**2, axis=1) - chi_nl
nl1, nl68 = np.mean(delta_nl <= 1), np.mean(delta_nl <= c68)
assert abs(nl1 - np.mean(delta[:K] <= 1)) < 0.01
assert abs(nl68 - np.mean(delta[:K] <= c68)) < 0.01
pick = int(np.flatnonzero((delta_nl > 1) & (delta_nl < c68))[0])

# Other fringe orders: noise-free chi-square far from the true thickness
dg, ng = np.meshgrid(np.arange(50.0, 301.0), np.arange(2.10, 2.701, 0.01))
far = np.abs(dg - D0) > 10
other = np.min(np.sum(((reflectance(dg[far][:, None], ng[far][:, None])
                        - R0) / NOISE)**2, axis=1))
assert other > 30

# Neglected effects: change of the readings, then loss of coverage
effects = {
    "reflectance scale +0.3 %": 0.003 * R0,
    "stray light +0.0005": np.full(len(WL), 0.0005),
    "film dispersion +5 %":
        reflectance(D0, N0, film_disp=1.05 * FILM_DISP) - R0,
    "substrate index +0.002":
        reflectance(D0, N0, sub_index=SUB_INDEX + 0.002) - R0,
    "film extinction 0.001": reflectance(D0, N0, k=0.001) - R0,
    "rough layer 1 nm": reflectance(D0, N0, rough=1.0) - R0,
    "5 % a-domains, dn=-0.05":
        reflectance(D0, N0 - 0.5 * 0.05 * 0.05) - R0,
    "bandwidth 3 nm rms":
        (reflectance(D0, N0, wl=WL + 3) + reflectance(D0, N0, wl=WL - 3)) / 2
        - R0,
}
effects["all eight, these signs"] = sum(effects.values())
table = []
for name, change in effects.items():
    shift = pinv @ (change / NOISE)
    lam = shift @ np.linalg.solve(C, shift)
    cover = ncx2.cdf(c68, 2, lam)
    check_fraction(fit(z + change / NOISE)[2] <= c68, cover)
    table.append((name, shift[0], shift[1], lam, cover))

print(f"film: d = {D0:.1f} nm, n(633 nm) = {N0:.3f}")
print(f"film dispersion coefficient = {FILM_DISP:.3f} um^2")
print(f"substrate: n = {SUB_INDEX:.3f}, dispersion {SUB_DISP:.3f} um^2")
print(f"readings: {len(WL)}, {WL[0]:.0f} to {WL[-1]:.0f} nm")
print(f"noise of R = {NOISE:.4f}; R from {R0.min():.4f} to {R0.max():.4f}")
print(f"sigma_d = {sd:.4f} nm, sigma_n = {sn:.5f}")
print(f"correlation rho = {rho:.4f}")
print(f"one-sigma probability = {100*p68:.2f} %")
print(f"joint coverage, c = 1: {100*joint(1):.2f} %")
print(f"c for {100*p68:.2f} % joint: {c68:.4f}")
print(f"joint coverage, c = 2.30: {100*joint(2.30):.2f} %")
print(f"c for 95 % joint: {-2*np.log(0.05):.3f}")
print(f"grid sums: {100*grid_content[1.0]:.2f} %, "
      f"{100*grid_content[c68]:.2f} %")
print(f"linear simulations: {M}")
print(f"counted, c = 1: {100*mc1:.2f} %; c = 2.30: {100*mc68:.2f} %")
print(f"counted, d alone within 1 sigma: {100*mc_d:.2f} %")
print(f"chi2 rise at d + sigma_d, n refitted: {profile_rise:.4f}")
print(f"slice half-width in d, n frozen: {s*sd:.4f} nm")
print(f"coverage of d by that slice: {100*slice_cov:.2f} %")
print(f"box of both 1-sigma intervals: {100*box:.2f} %")
print(f"box counted: {100*mc_box:.2f} %; if rho = 0: {100*p68**2:.2f} %")
print(f"2.30 ellipse half-widths: {np.sqrt(c68)*sd:.4f} nm, "
      f"{np.sqrt(c68)*sn:.5f}")
print(f"that is {np.sqrt(c68):.4f} sigma; covers one: {100*wide_cov:.2f} %")
print(f"ellipse area, c = 1: {areas[1.0]:.3e} nm")
print(f"ellipse area, c = 2.30: {areas[c68]:.3e} nm")
print(f"noise estimated, dof = {dof}: c = 2.30 covers "
      f"{100*est_noise_cov:.2f} %")
print(f"noise estimated: c needed = {c_est:.4f}")
print(f"nonlinear refits: {K}")
print(f"nonlinear, c = 1: {100*nl1:.2f} %; c = 2.30: {100*nl68:.2f} %")
print(f"same noise, linear: {100*np.mean(delta[:K] <= 1):.2f} %, "
      f"{100*np.mean(delta[:K] <= c68):.2f} %")
print(f"selected run: number {pick + 1}")
print(f"its fit: d = {par[pick, 0]:.3f} nm, n = {par[pick, 1]:.5f}")
print(f"its chi2_min = {chi_nl[pick]:.3f}, rise at truth = "
      f"{delta_nl[pick]:.3f}")
print(f"least noise-free chi2 beyond 10 nm from d: {other:.1f}")
print("neglected effect: shift d (nm), shift n, lam, 2.30 coverage")
for name, shift_d, shift_n, lam, cover in table:
    print(f"{name}: {shift_d:+.3f}, {shift_n:+.5f}, {lam:.3f}, "
          f"{100*cover:.1f} %")
print("PASS")
```

It prints:

```
film: d = 150.0 nm, n(633 nm) = 2.350
film dispersion coefficient = 0.040 um^2
substrate: n = 1.735, dispersion 0.005 um^2
readings: 19, 450 to 900 nm
noise of R = 0.0020; R from 0.0719 to 0.2931
sigma_d = 0.2289 nm, sigma_n = 0.00265
correlation rho = -0.7895
one-sigma probability = 68.27 %
joint coverage, c = 1: 39.35 %
c for 68.27 % joint: 2.2957
joint coverage, c = 2.30: 68.34 %
c for 95 % joint: 5.991
grid sums: 39.35 %, 68.27 %
linear simulations: 200000
counted, c = 1: 39.25 %; c = 2.30: 68.15 %
counted, d alone within 1 sigma: 68.13 %
chi2 rise at d + sigma_d, n refitted: 1.0000
slice half-width in d, n frozen: 0.1405 nm
coverage of d by that slice: 46.06 %
box of both 1-sigma intervals: 55.77 %
box counted: 55.72 %; if rho = 0: 46.61 %
2.30 ellipse half-widths: 0.3469 nm, 0.00401
that is 1.5152 sigma; covers one: 87.03 %
ellipse area, c = 1: 1.168e-03 nm
ellipse area, c = 2.30: 2.681e-03 nm
noise estimated, dof = 17: c = 2.30 covers 65.93 %
noise estimated: c needed = 2.4580
nonlinear refits: 20000
nonlinear, c = 1: 38.68 %; c = 2.30: 68.16 %
same noise, linear: 38.66 %, 68.14 %
selected run: number 12
its fit: d = 149.986 nm, n = 2.34828
its chi2_min = 15.570, rise at truth = 1.310
least noise-free chi2 beyond 10 nm from d: 2059.7
neglected effect: shift d (nm), shift n, lam, 2.30 coverage
reflectance scale +0.3 %: -0.185, +0.00288, 1.192, 49.2 %
stray light +0.0005: -0.151, +0.00227, 0.740, 55.8 %
film dispersion +5 %: -0.112, +0.00246, 1.019, 51.7 %
substrate index +0.002: +0.058, -0.00096, 0.136, 65.8 %
film extinction 0.001: +0.087, -0.00111, 0.182, 65.0 %
rough layer 1 nm: -0.118, -0.00023, 0.916, 53.2 %
5 % a-domains, dn=-0.05: +0.000, -0.00125, 0.592, 58.2 %
bandwidth 3 nm rms: +0.034, -0.00037, 0.023, 67.8 %
all eight, these signs: -0.388, +0.00369, 2.874, 30.2 %
PASS
```
